# Head, wings and Γ-cell average of anisotropic screening in PAW: test program

```python
"""
Result under test (hartree atomic units, insulator, time reversal):
for q -> 0 the independent-particle response has head q.K.q and wings q.K_G,
built from PAW dipoles d = p_vc/(e_c - e_v), where p_vc holds its on-site part.
The macroscopic dielectric function is n.L.n (n = q/|q|), and the mean of
4 pi/(q.L.q) over a parallelepiped around Gamma is a sum of three face averages.

Symbols: K response matrix (3 dipole rows, then one row per G), L dielectric
tensor, T PAW map, S PAW overlap, P projectors in plane waves, v/c valence and
conduction, omega imaginary frequency.
Model: tetragonal crystal, one ellipsoidal Gaussian well per cell, 2 electrons.
Smooth partial waves = projectors = oscillator functions; the all-electron
partial waves are these functions times a factor that depends on the degree.
"""
import itertools
import numpy as np
from scipy.linalg import eigh
from scipy.special import elliprf
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
edge = np.array([30.0, 30.0, 34.0])
well_depth = 0.11
well_width = np.array([5.0, 5.0, 8.0])
sigma = 4.0                      # length of the oscillator functions
scale_s, scale_p = 1.3, 0.8      # all-electron / smooth partial wave
max_degree = 8
g_max, g_response = 1.0, 0.4
omegas = [0.0, 0.05]
q_mesh = 4

volume = edge.prod()
b = 2 * np.pi / edge

# ---------------------------------------------------------------- plane waves
ints = np.array([m for m in itertools.product(range(-6, 7), repeat=3)
                 if np.linalg.norm(np.array(m) * b) <= g_max])
gvec = ints * b
n_pw = len(ints)
resp = np.array([m for m in itertools.product(range(-3, 4), repeat=3)
                 if 0 < np.linalg.norm(np.array(m) * b) <= g_response])
g_resp = resp * b
resp0 = np.vstack([[0, 0, 0], resp])
table = np.full((41, 41, 41), n_pw)
table[tuple((ints + 20).T)] = np.arange(n_pw)
plus = np.array([table[tuple((ints + m + 20).T)] for m in resp0])
minus = np.array([table[tuple((ints - m + 20).T)] for m in resp0])

difference = gvec[:, None, :] - gvec[None, :, :]
potential = (-well_depth * (2 * np.pi) ** 1.5 * well_width.prod() / volume
             * np.exp(-0.5 * ((difference * well_width) ** 2).sum(-1)))
k_mesh = np.array(list(itertools.product([-0.25, 0.25], repeat=3))) * b
prefactor = 2 / (len(k_mesh) * volume)


def hamiltonian(k):
    return potential + np.diag(0.5 * ((k + gvec) ** 2).sum(1))


def shifted(vector, index):
    return np.append(vector, 0.0)[index]


# ------------------------------------- response from the definition, finite q
all_electron = [eigh(hamiltonian(k)) for k in k_mesh]


def direct_response(q, frequencies):
    chi = np.zeros((len(frequencies), len(resp0), len(resp0)), complex)
    for k, (e0, c0) in zip(k_mesh, all_electron):
        e1, c1 = eigh(hamiltonian(k + q))
        rho_vc = shifted(c0[:, 0], minus) @ c1[:, 1:]
        rho_cv = shifted(c1[:, 0], plus) @ c0[:, 1:]
        for i, om in enumerate(frequencies):
            chi[i] += (rho_vc / (1j * om + e0[0] - e1[1:])) @ rho_vc.T
            chi[i] -= (rho_cv / (1j * om + e0[1:] - e1[0])) @ rho_cv.T
    return prefactor * chi


def direct_inverse(q, chi):
    root_v = np.sqrt(4 * np.pi) / np.linalg.norm(q + resp0 * b, axis=1)
    return np.linalg.inv(np.eye(len(resp0)) - root_v[:, None] * chi * root_v)


# -------------------------------------------------------------- PAW on-site
label = np.array([m for m in itertools.product(range(max_degree + 1), repeat=3)
                  if sum(m) <= max_degree])
degree = label.sum(1)
factor = np.where(degree == 0, scale_s, np.where(degree == 1, scale_p, 1.0))
gain = np.outer(factor, factor) - 1     # all-electron minus smooth
active = degree <= 1
overlap_q = factor ** 2 - 1

n1 = max_degree + 1
ladder = np.sqrt(np.arange(1, n1) / 2)
one = np.eye(n1)
position1 = sigma * (np.diag(ladder, 1) + np.diag(ladder, -1))
gradient1 = (np.diag(ladder, 1) - np.diag(ladder, -1)) / sigma
big = np.sqrt(np.arange(1, 60) / 2) * sigma
x_big, u_big = np.linalg.eigh(np.diag(big, 1) + np.diag(big, -1))


def wave1(g):
    return (u_big[:n1] * np.exp(-1j * g * x_big)) @ u_big[:n1].T


def product3(mx, my, mz):
    out = 1.0
    for m, lab in zip((mx, my, mz), label.T):
        out = out * m[np.ix_(lab, lab)]
    return out


def along(matrix, axis):
    return product3(*[matrix if i == axis else one for i in range(3)])


momentum_site = np.array([gain * (-1j) * along(gradient1, i) for i in range(3)])
position_site = np.array([gain * along(position1, i) for i in range(3)])
wave_site = np.array([gain * product3(*[wave1(x) for x in g]) for g in g_resp])


def projectors(k):
    y = sigma * (k + gvec)
    h = [np.pi ** -0.25 * np.exp(-y ** 2 / 2)]
    h.append(np.sqrt(2) * y * h[0])
    for n in range(1, max_degree):
        h.append(np.sqrt(2 / (n + 1)) * y * h[n] - np.sqrt(n / (n + 1)) * h[n - 1])
    h = np.array(h)
    p = h[label[:, 0], :, 0] * h[label[:, 1], :, 1] * h[label[:, 2], :, 2]
    norm = (2 * np.pi * sigma) ** 1.5 / np.sqrt(volume)
    return (norm * p * ((-1j) ** degree)[:, None]).T


def paw_operators(k):
    p = projectors(k)
    pa = p[:, active]
    t = np.eye(n_pw) + ((pa * (factor[active] - 1)) @ pa.conj().T).real
    s = np.eye(n_pw) + ((pa * overlap_q[active]) @ pa.conj().T).real
    h = t.T @ hamiltonian(k) @ t
    return (h + h.T) / 2, s, p, t


size = 3 + len(resp)
K = np.zeros((len(omegas), size, size), complex)
K_smooth = np.zeros((3, 3), complex)
energy_error = 0.0
for ik, k in enumerate(k_mesh):
    h, s, p, t = paw_operators(k)
    e, c = eigh(h, s)
    energy_error = max(energy_error, abs(e[:10] - all_electron[ik][0][:10]).max())
    site = p.conj().T @ c
    gap_vc = e[1:] - e[0]
    smooth_p = (c[:, 0] * (k + gvec).T) @ c[:, 1:]
    full_p = smooth_p + (site[:, 0].conj() @ momentum_site) @ site[:, 1:]
    rho = (shifted(c[:, 0], minus[1:]) @ c[:, 1:]
           + (site[:, 0].conj() @ wave_site) @ site[:, 1:])
    rows = np.vstack([full_p / gap_vc, rho])
    for i, om in enumerate(omegas):
        weight = -2 * gap_vc / (om ** 2 + gap_vc ** 2) * prefactor
        K[i] += (rows * weight) @ rows.conj().T
    d_smooth = smooth_p / gap_vc
    K_smooth += (d_smooth * (-2 / gap_vc) * prefactor) @ d_smooth.conj().T
    if ik == 0:
        first = (k, e, c, p, t, site, full_p / gap_vc)
assert energy_error < 1e-4

# ------------------------------------ longitudinal PAW dipole against p/(gap)
k, e, c, p, t, site, dipole = first
step = 1e-4
longitudinal = []
for axis in range(3):
    dk = step * np.eye(3)[axis]
    hp, sp, pp, _ = paw_operators(k + dk)
    hm, sm, pm, _ = paw_operators(k - dk)
    dh, ds, dp = [(u - w) / (2 * step) for u, w in ((hp, hm), (sp, sm), (pp, pm))]
    term = (c[:, 0] @ dh @ c[:, 1:] - e[1:] * (c[:, 0] @ ds @ c[:, 1:]))
    term = term / (e[1:] - e[0])
    term = term + (site[:, 0].conj() * overlap_q) @ (dp.conj().T @ c[:, 1:])
    term = term - 1j * (site[:, 0].conj() @ position_site[axis]) @ site[:, 1:]
    longitudinal.append(term)
dipole_error = abs(np.array(longitudinal) - dipole).max() / abs(dipole).max()
assert dipole_error < 1e-3

# -------------------------- completeness of the on-site expansion of exp(-iGr)
u = t @ c
reference = shifted(u[:, 0], minus[1:]) @ u[:, 1:21]
plain = shifted(c[:, 0], minus[1:]) @ c[:, 1:21]
wave_error = {}
for d in (1, 3, 8):
    sel = degree <= d
    part = wave_site[:, sel][:, :, sel]
    trial = plain + (site[sel, 0].conj() @ part) @ site[sel, 1:21]
    wave_error[d] = abs(trial - reference).max() / abs(reference).max()
assert wave_error[1] > wave_error[3] > wave_error[8]
assert wave_error[8] < 2e-3


# ---------------------------------------------- dielectric tensor and inverse
def dielectric(kmat):
    root_v = np.sqrt(4 * np.pi) / np.linalg.norm(g_resp, axis=1)
    head = np.eye(3) - 4 * np.pi * kmat[:3, :3]
    wing = -np.sqrt(4 * np.pi) * kmat[:3, 3:] * root_v
    body = np.eye(len(resp)) - root_v[:, None] * kmat[3:, 3:] * root_v
    body_inv = np.linalg.inv(body)
    tensor = head - wing @ body_inv @ wing.conj().T
    return tensor.real, head.real, wing, body_inv


parts = [dielectric(kmat) for kmat in K]
L, head, wing, body_inv = parts[0]
errors = np.zeros(4)
for direction in ([1.0, 2.0, 2.0], [2.0, -1.0, 0.5]):
    n = np.array(direction) / np.linalg.norm(direction)
    q = 5e-5 * n
    chi = direct_response(q, omegas)
    for i in range(len(omegas)):
        h00, w0g, bgg = q @ K[i][:3, :3] @ q, q @ K[i][:3, 3:], K[i][3:, 3:]
        li, _, wi, bi = parts[i]
        inv = direct_inverse(q, chi[i])
        left, right = bi @ wi.conj().T @ n, n @ wi @ bi
        screen = 1 / (n @ li @ n)
        model = np.block([[np.array([[screen]]), -right[None, :] * screen],
                          [-left[:, None] * screen,
                           bi + np.outer(left, right) * screen]])
        errors = np.maximum(errors, [
            abs(chi[i][0, 0] / h00 - 1),
            abs(chi[i][0, 1:] - w0g).max() / abs(w0g).max(),
            abs(chi[i][1:, 1:] - bgg).max() / abs(bgg).max(),
            abs(inv - model).max()])
assert errors[0] < 1e-3 and errors[1] < 3e-3
assert errors[2] < 3e-3 and errors[3] < 3e-3

# band gap over the mesh and the symmetry points of the zone
corners = [eigh(hamiltonian(np.array(f) * b), eigvals_only=True,
                subset_by_index=[0, 1])
           for f in ([0, 0, 0], [.5, 0, 0], [.5, .5, 0],
                     [0, 0, .5], [.5, 0, .5], [.5, .5, .5])]
two = np.array(corners + [x[0][:2] for x in all_electron])
band_gap = two[:, 1].min() - two[:, 0].max()
assert band_gap > 0


# ------------------------------------------------------ averages over the cell
def face_average(f, cell, power):
    x, w = np.polynomial.legendre.leggauss(40)
    x, w = x / 2, w / 2
    total = 0.0
    for i in range(3):
        j, m = (i + 1) % 3, (i + 2) % 3
        q = (0.5 * cell[i] + x[:, None, None] * cell[j]
             + x[None, :, None] * cell[m])
        total = total + np.einsum("s,t,st...->...", w, w, f(q))
    return total / (3 + power)


def volume_average(f, cell, orders):
    values = []
    for n in (20, 40, 80):
        x = (np.arange(n) + 0.5) / n - 0.5
        grid = np.stack(np.meshgrid(x, x, x, indexing="ij"), -1).reshape(-1, 3)
        values.append(f(grid @ cell).mean(0))
    for o in orders:             # remove the leading powers of 1/n
        values = [(2 ** o * fine - coarse) / (2 ** o - 1)
                  for coarse, fine in zip(values, values[1:])]
    return values[0]


def coulomb(tensor):
    return lambda q: 4 * np.pi / ((q @ tensor) * q).sum(-1)


def direction_tensor(tensor):
    return lambda q: (q[..., :, None] * q[..., None, :]
                      / ((q @ tensor) * q).sum(-1)[..., None, None])


cell = np.diag(b / q_mesh)
skew_cell = np.array([[1.0, 0.0, 0.0], [0.3, 1.1, 0.0], [-0.2, 0.25, 0.9]])
skew_tensor = np.array([[3.0, 0.4, -0.3], [0.4, 2.0, 0.5], [-0.3, 0.5, 4.0]])
cell_error = 0.0
for box, tensor in ((cell, L), (skew_cell, skew_tensor)):
    exact = face_average(coulomb(tensor), box, -2)
    brute = volume_average(coulomb(tensor), box, [1, 2])
    cell_error = max(cell_error, abs(brute / exact - 1))
    tensor_face = face_average(direction_tensor(tensor), box, 0)
    tensor_brute = volume_average(direction_tensor(tensor), box, [2, 3])
    cell_error = max(cell_error, abs(tensor_face - tensor_brute).max())
assert cell_error < 5e-5


def angular_mean(tensor):
    l1, l2, l3 = np.linalg.eigvalsh(tensor)
    return elliprf(l2 * l3, l3 * l1, l1 * l2)


z, wz = np.polynomial.legendre.leggauss(40)
phi = 2 * np.pi * np.arange(80) / 80
rho_z = np.sqrt(1 - z ** 2)[:, None]
sphere = np.stack([rho_z * np.cos(phi), rho_z * np.sin(phi),
                   z[:, None] + 0 * phi], -1)
for tensor in (L, skew_tensor):
    numeric = (wz / 2) @ (1 / ((sphere @ tensor) * sphere).sum(-1)).mean(1)
    assert abs(numeric / angular_mean(tensor) - 1) < 1e-8

w_bare = face_average(coulomb(np.eye(3)), cell, -2)
w_cell = face_average(coulomb(L), cell, -2)
cell_volume = np.prod(b / q_mesh)
radius = (3 * cell_volume / (4 * np.pi)) ** (1 / 3)
w_sphere = 12 * np.pi * angular_mean(L) / radius ** 2
w_scalar = w_bare / (np.trace(L) / 3)
share = 1 / (q_mesh ** 3 * volume)

mean_nn = face_average(direction_tensor(L), cell, 0)
pick = int(np.where((resp == [0, 0, 1]).all(1))[0][0])
body_extra = (body_inv @ wing.conj().T @ mean_nn @ wing @ body_inv)[pick, pick].real

face_values = []
for axis in (0, 2):
    q_face = 0.5 * cell[axis]
    chi_face = direct_response(q_face, [0.0])[0]
    face_values.append(direct_inverse(q_face, chi_face)[0, 0].real)

head_smooth = (np.eye(3) - 4 * np.pi * K_smooth).real


def show(name, value, unit="(no unit)", form=".4f"):
    print(f"{name}: {value:{form}} {unit}")


show("cell edge a = b", edge[0], "bohr", ".1f")
show("cell edge c", edge[2], "bohr", ".1f")
show("well depth", well_depth, "hartree", ".2f")
show("well width x = y", well_width[0], "bohr", ".1f")
show("well width z", well_width[2], "bohr", ".1f")
show("oscillator length of projectors", sigma, "bohr", ".1f")
show("partial-wave factor, degree 0", scale_s, form=".1f")
show("partial-wave factor, degree 1", scale_p, form=".1f")
show("plane waves", n_pw, form="d")
show("projectors", len(label), form="d")
show("nonzero G in response", len(resp), form="d")
show("k points", len(k_mesh), form="d")
show("second imaginary frequency tested", omegas[1], "hartree", ".2f")
show("band gap on sampled points", band_gap, "hartree")
show("PAW minus all-electron energy, max", energy_error, "hartree", ".1e")
show("two dipole forms, relative difference", dipole_error, form=".1e")
for d in wave_error:
    show(f"exp(-iGr) on-site error, degree <= {d}", wave_error[d], form=".1e")
for name, err in zip(("head", "wings", "body"), errors):
    show(f"chi0 {name}, PAW vs direct, relative", err, form=".1e")
show("inverse dielectric matrix, max error", errors[3], form=".1e")
show("head without local fields, xx", head[0, 0])
show("head without local fields, zz", head[2, 2])
show("same without on-site dipole, xx", head_smooth[0, 0])
show("same without on-site dipole, zz", head_smooth[2, 2])
show("wing w_z at G = (0,0,1)", wing[2, pick].real)
show("L_xx", L[0, 0])
show("L_yy", L[1, 1])
show("L_zz", L[2, 2])
show("L_xx at second frequency", parts[1][0][0, 0])
show("L_zz at second frequency", parts[1][0][2, 2])
show("q mesh per axis", q_mesh, form="d")
show("small-cell volume", cell_volume, "bohr^-3", ".4e")
show("radius of equal sphere", radius, "bohr^-1", ".5f")
show("cell formula vs volume sum, max error", cell_error, form=".1e")
show("mean bare head", w_bare, "hartree bohr^3", ".1f")
show("mean screened head, cell", w_cell, "hartree bohr^3", ".1f")
show("mean screened head, sphere", w_sphere, "hartree bohr^3", ".1f")
show("mean screened head, scalar trace/3", w_scalar, "hartree bohr^3", ".1f")
show("mean screened head, L_xx only", w_bare / L[0, 0], "hartree bohr^3", ".1f")
show("mean screened head, L_zz only", w_bare / L[2, 2], "hartree bohr^3", ".1f")
show("effective constant bare/screened", w_bare / w_cell)
show("mean n_x n_x/(n.L.n)", mean_nn[0, 0])
show("mean n_z n_z/(n.L.n)", mean_nn[2, 2])
show("body inverse at (0,0,1), B^-1 part", body_inv[pick, pick].real, form=".5f")
show("body inverse at (0,0,1), added mean", body_extra, form=".5f")
show("Gamma-cell exchange, bare", -w_bare * share * HARTREE_EV, "eV")
show("Gamma-cell exchange, screened", -w_cell * share * HARTREE_EV, "eV")
show("Gamma-cell exchange, screened", -w_cell * share, "hartree", ".6f")
show("1/eps at x face, full q", face_values[0])
show("1/eps at x face, limit form", 1 / L[0, 0])
show("1/eps at z face, full q", face_values[1])
show("1/eps at z face, limit form", 1 / L[2, 2])
print("no test failed")
```

Running it gives:

```
cell edge a = b: 30.0 bohr
cell edge c: 34.0 bohr
well depth: 0.11 hartree
well width x = y: 5.0 bohr
well width z: 8.0 bohr
oscillator length of projectors: 4.0 bohr
partial-wave factor, degree 0: 1.3 (no unit)
partial-wave factor, degree 1: 0.8 (no unit)
plane waves: 511 (no unit)
projectors: 165 (no unit)
nonzero G in response: 28 (no unit)
k points: 8 (no unit)
second imaginary frequency tested: 0.05 hartree
band gap on sampled points: 0.0238 hartree
PAW minus all-electron energy, max: 6.3e-09 hartree
two dipole forms, relative difference: 1.7e-06 (no unit)
exp(-iGr) on-site error, degree <= 1: 6.0e-02 (no unit)
exp(-iGr) on-site error, degree <= 3: 1.8e-02 (no unit)
exp(-iGr) on-site error, degree <= 8: 1.5e-04 (no unit)
chi0 head, PAW vs direct, relative: 2.6e-06 (no unit)
chi0 wings, PAW vs direct, relative: 2.7e-04 (no unit)
chi0 body, PAW vs direct, relative: 2.1e-04 (no unit)
inverse dielectric matrix, max error: 3.7e-05 (no unit)
head without local fields, xx: 1.5405 (no unit)
head without local fields, zz: 2.1645 (no unit)
same without on-site dipole, xx: 1.4546 (no unit)
same without on-site dipole, zz: 1.8420 (no unit)
wing w_z at G = (0,0,1): 0.8029 (no unit)
L_xx: 1.2501 (no unit)
L_yy: 1.2501 (no unit)
L_zz: 1.3660 (no unit)
L_xx at second frequency: 1.1343 (no unit)
L_zz at second frequency: 1.1623 (no unit)
q mesh per axis: 4 (no unit)
small-cell volume: 1.2666e-04 bohr^-3
radius of equal sphere: 0.03115 bohr^-1
cell formula vs volume sum, max error: 1.2e-07 (no unit)
mean bare head: 38167.2 hartree bohr^3
mean screened head, cell: 29673.8 hartree bohr^3
mean screened head, sphere: 30160.9 hartree bohr^3
mean screened head, scalar trace/3: 29616.2 hartree bohr^3
mean screened head, L_xx only: 30531.5 hartree bohr^3
mean screened head, L_zz only: 27940.8 hartree bohr^3
effective constant bare/screened: 1.2862 (no unit)
mean n_x n_x/(n.L.n): 0.2764 (no unit)
mean n_z n_z/(n.L.n): 0.2262 (no unit)
body inverse at (0,0,1), B^-1 part: 0.77128 (no unit)
body inverse at (0,0,1), added mean: 0.01098 (no unit)
Gamma-cell exchange, bare: -0.5303 eV
Gamma-cell exchange, screened: -0.4123 eV
Gamma-cell exchange, screened: -0.015152 hartree
1/eps at x face, full q: 0.8013 (no unit)
1/eps at x face, limit form: 0.7999 (no unit)
1/eps at z face, full q: 0.7334 (no unit)
1/eps at z face, limit form: 0.7321 (no unit)
no test failed
```
